\section*{Core-level line asymmetry from electron–hole pairs in metals and Dirac systems, part 2}

A suddenly created core hole excites electron--hole pairs among the valence electrons and skews the photoemission line. How does the skew depend on their density of states? Hartree atomic units are used, the temperature is zero, and one-electron energies $\varepsilon$ are measured from the Fermi level. $E$ is the binding energy from threshold, $\gamma$ the lifetime half-width. The hole potential $\hat V$ is local, of strength $V<0$, unless a Coulomb tail is stated. Channel $c$ has $g_c$ orbitals, each with density of states $\rho_c(\varepsilon)$. For holes $h$ and electrons $p$, the pair spectrum is, in general and for local $\hat V$,
\begin{equation}
\beta(\omega)=\sum_{h,p}|V_{ph}|^2\,\delta(\omega-\varepsilon_p+\varepsilon_h),
\label{eq:betadef}
\end{equation}
\begin{equation}
\beta(\omega)=V^2\sum_c g_c\int_{-\omega}^0\!d\varepsilon\,\rho_c(\varepsilon)\rho_c(\varepsilon+\omega).
\label{eq:beta}
\end{equation}
The pair density is $\beta/\omega^2$, the no-pair probability $Z=\exp[-\int\beta/\omega^2\,d\omega]$, the relaxation shift $\int\beta/\omega\,d\omega$. The valence amplitude $G(t)=\langle0|e^{iH_0t}e^{-iHt}|0\rangle$, with $H=H_0+\hat V$ and $|0\rangle$ the ground state of $H_0$, and the line $A(E)$ are
\begin{equation}
\ln G(t)=-i\langle\hat V\rangle t+\int_0^\infty\!d\omega\,\beta(\omega)\,\frac{e^{-i\omega t}-1+i\omega t}{\omega^2}+O(V^3).
\label{eq:cum}
\end{equation}
\begin{equation}
A(E)=\frac1\pi\,\mathrm{Re}\int_0^\infty\!dt\,e^{iEt-\gamma t+C(t)} .
\label{eq:A}
\end{equation}
Here $C(t)=\int_0^\infty\!d\omega\,(\beta/\omega^2)(e^{-i\omega t}-1)$. For $\beta\to\alpha\omega$ with a high cutoff $\omega_0$, the line is Doniach--\v{S}unji\'c, with $\theta=\arctan(E/\gamma)$:
\begin{equation}
A(E)=\frac{\Gamma(1-\alpha)\cos\left[\pi\alpha/2-(1-\alpha)\theta\right]}{\pi\,\omega_0^\alpha\,(E^2+\gamma^2)^{(1-\alpha)/2}} .
\label{eq:DS}
\end{equation}
\begin{equation}
E_{\rm peak}=\gamma\tan\frac{\pi\alpha}{2(2-\alpha)} .
\label{eq:peak}
\end{equation}
Beyond second order, levels shift down by $\delta/\pi$ of a spacing. With $\mathrm{Re}\,G_{\rm loc}(\varepsilon)=\mathrm P\!\int\rho(x)/(\varepsilon-x)\,dx$,
\begin{equation}
\tan\delta=-\frac{\pi V\rho}{1-V\,\mathrm{Re}\,G_{\rm loc}} .
\label{eq:delta}
\end{equation}
\begin{equation}
\alpha=\sum_cg_c\left(\frac{\delta_c}{\pi}\right)^2 .
\label{eq:alphaexact}
\end{equation}
Per orbital, the squared ground-state overlap falls as $N^{-(\delta/\pi)^2}$ with $N$ filled levels. The flat-band example is symmetric and half-filled, with $V\rho=-0.2$.

The metal models use $\alpha=\sum_cg_c[V\rho_c(0)]^2$, with $V$ an effective vertex, the same for all channels and pair energies. In a metal the displaced charges add to one (the sum rule). The screening closure $|V|=U(1-q)$, with parameter $U$, on-site-channel charge $q=|V|N_0$ and $N_0=\sum_cg_c\rho_c(0)$, gives $|V|=U/(1+UN_0)$ and $\alpha=q^2/N_{\rm eff}$, where $N_{\rm eff}=N_0^2/\sum_cg_c\rho_c(0)^2$. The remaining charge, spread over $N_{\rm far}$ neighbouring channels, adds $(1-q)^2/N_{\rm far}$.

\section{Worked example: one band, two Fermi levels}

\noindent\textit{Q.} Put numbers in.

\medskip\noindent\textit{A.} All parameters are chosen inputs, roughly typical of the late $5d$ metals. Flat backgrounds, per orbital, are $\rho_s=1.2$ ($g=2$), $\rho_p=0.35$ ($g=6$) and a hybridization tail $\rho_t=0.35\ \mathrm{Ha}^{-1}$ in all ten $d$ orbitals, extending from $-0.35$ to $0.35$ Ha in the Pt-like case. The $d$ band adds boxes of height $h=6.0\ \mathrm{Ha}^{-1}$ and width $0.125$ Ha ($3.40$ eV): one for $d_{5/2}$ ($g=6$) with its top at $\varepsilon_d$, and one for $d_{3/2}$ ($g=4$) lower by $0.06$ Ha ($1.63$ eV). In a cubic crystal $j$ is not an exact label; the split stands for the fact that the top of the band uses only some of the $d$ orbitals. Pt-like means $\varepsilon_d=+0.015$ Ha ($0.41$ eV). Au-like is the same band shifted down by $0.085$ Ha, so $\varepsilon_d=-0.070$ Ha ($-1.90$ eV). The shift fills $6\times6.0\times0.015+0.085\times8.00=1.22$ electrons, near the one electron that separates the elements. Finally $U=0.25$ Ha ($6.80$ eV) and $\gamma=0.005$ Ha ($0.136$ eV).

For Pt the $d_{5/2}$ density at the Fermi level is $6.0+0.35=6.35$, and
\begin{align}
N_0&=2(1.2)+6(0.35)+6(6.35)+4(0.35)=44.00\ \mathrm{Ha}^{-1},\\
\textstyle\sum g\rho^2&=2(1.2)^2+6(0.35)^2+6(6.35)^2+4(0.35)^2=246.04\ \mathrm{Ha}^{-2},
\end{align}
that is $1.617$ states per eV and $N_{\rm eff}=44.00^2/246.04=7.87$. Then $UN_0=11.00$, $|V|=0.25/12=0.02083$ Ha ($0.567$ eV), $q=11/12=0.9167$ and $\alpha=0.9167^2/7.87=0.1068$.

For Au only the backgrounds reach the Fermi level:
\begin{align}
N_0&=2(1.2)+6(0.35)+10(0.35)=8.00\ \mathrm{Ha}^{-1},\\
\textstyle\sum g\rho^2&=2(1.2)^2+16(0.35)^2=4.84\ \mathrm{Ha}^{-2},
\end{align}
that is $0.294$ states per eV and $N_{\rm eff}=8.00^2/4.84=13.22$. Then $UN_0=2.00$, $|V|=0.25/3=0.08333$ Ha ($2.268$ eV), $q=0.6667$ and $\alpha=0.6667^2/13.22=0.0336$.

At fixed $V$ the ratio of exponents would be $246.04/4.84=50.8$. With screening it is $(0.9167/0.6667)^2(13.22/7.87)=3.18$. Fitted asymmetry parameters are roughly $0.2$ for Pt and $0.05$ for Au, a ratio of a few, so the fixed-$V$ rule is off by an order of magnitude, while the model has the right order and its threshold exponents lie below both values by up to about a factor of two. A fitted parameter is not the threshold exponent: a Doniach--\v{S}unji\'c fit to the Pt-like line itself returns about $0.10$ to $0.07$ as the window grows from $0.015$ to $0.08$ Ha above threshold, so like for like the shortfall for Pt is a factor of two to three. That agreement rests on the chosen $U$: the closure gives any ratio between $50.8$ ($U\to0$) and $13.22/7.87=1.68$ ($U\to\infty$). The far term with $N_{\rm far}=24$ (twelve neighbours, two spins) is $0.0003$ for Pt and $0.0046$ for Au. For Au that is a visible fraction of $0.0336$; it is left out of the lines below and would reduce the ratio somewhat.

\medskip\noindent\textit{Q.} And away from the threshold? My Doniach--\v{S}unji\'c fits to Pt overshoot the tail.

\medskip\noindent\textit{A.} They should. For boxes, Eq.~(\ref{eq:beta}) is a sum over pairs of boxes of (height)$\times$(height)$\times$(length of the $\varepsilon$ interval in which the hole is in the filled part of one and the electron in the empty part of the other). In the Pt $d_{5/2}$ channel the hole finds density $6.35$ until it passes the bottom of the box, but the electron finds $6.35$ only up to $0.015$ Ha and $0.35$ above. At $\omega=0.04$ Ha ($1.09$ eV), where the $d_{3/2}$ box is not yet reached,
\begin{align}
\frac\beta\omega=\frac{V^2}{0.04}\Big\{&6(6.35)\big[6.35(0.015)+0.35(0.025)\big]\nonumber\\
&+\big[2(1.2)^2+10(0.35)^2\big](0.04)\Big\}=0.0448 .
\end{align}
The $d\to d$ part has stopped growing. The ratio $\beta/\omega$ is $0.1068$ up to $0.015$ Ha, then $0.0448$, $0.0245$ and $0.0092$ at $0.04$, $0.10$ and $0.15$ Ha; by the last point $\omega$ exceeds the box width and box-to-box pairs are impossible. A fit with one $\alpha$ matched near the peak puts too much intensity beyond half an eV, and a fitted $\alpha$ depends on the window.

In Au, $\beta/\omega=0.0336$ up to $0.070$ Ha. Above that a hole can be made in the $d_{5/2}$ box with the electron in the empty tail, which adds $6V^2h\rho_t(\omega-0.070)$. At $\omega=0.10$ Ha, $\beta/\omega=V^2[4.84(0.10)+6(6.0)(0.35)(0.03)]/0.10=0.0599$, and at $0.15$ Ha, with the $d_{3/2}$ box included, $0.0881$.

The order of the two metals is thus reversed at high energy. For $0.045<\omega<0.11$ Ha the box lengths give $\beta/\omega=V^2(3.051/\omega+25.84)$ for Pt, which falls below the Au value $0.0336$ at $\omega=0.059$ Ha ($1.6$ eV), already before the Au interband threshold (this crossing energy rests on the constant-vertex assumption: with a bare local potential in each channel, tuned to the same $\delta_c$ at the Fermi level and treated to all orders, it moves to about $0.12$ Ha, well above that threshold, and at $0.10$ Ha the Pt value, about $0.05$, still exceeds the Au value, about $0.035$). With the constant vertex, above that energy the Au-like model makes more pairs than the Pt-like one, and its relaxation shift, $0.03444$ Ha, is larger than the $0.00773$ Ha of Pt, because $V$ is four times larger. Gold is not weakly coupled; its strong pairs lie at $14\gamma$ and beyond, where they form a broad loss background that continues the tail. That part is qualitative only: $|V|h=0.500$ for Au (against $0.125$ for Pt) is not small, and static screening is not valid at interband energies. Near the Pt band edge $\mathrm{Re}\,G_{\rm loc}$ also varies quickly, so a constant vertex is an approximation there as well. The all-order treatment with bare local potentials gives $\beta/\omega\approx0.056$ instead of $0.045$ for Pt at $0.04$ Ha, halves the Au value at $0.15$ Ha, and lowers the last two Pt entries of the table below from $1.20$ and $2.06$ to about $1.19$ and $2.0$; the Au entries change by less than one percent.

In the window from $\gamma$ to $0.04$ Ha, the mean number of pairs $\int\beta/\omega^2$ is $0.0336\ln8=0.0699$ for Au and $0.1868$ for Pt. Equation~(\ref{eq:A}) with the full $\beta$ gives the following.

\begin{center}
\begin{tabular}{lcc}
 & Pt-like & Au-like\\
peak above threshold (mHa) & 0.442 & 0.134\\
half-width, low side (mHa) & 5.197 & 5.060\\
half-width, high side (mHa) & 6.253 & 5.345\\
ratio high/low & 1.203 & 1.056\\
$A(+0.02)/A(-0.02)$ & 2.06 & 1.40
\end{tabular}
\end{center}

The last row compares intensities $0.02$ Ha ($0.54$ eV) above and below the peak. Equation~(\ref{eq:peak}) gives $0.134$ mHa for Au and $0.44$ mHa for Pt, so the peak region is Doniach--\v{S}unji\'c in both. The half-widths differ by $20\%$ in Pt and by under $6\%$ in Au, and symmetric instrumental broadening hides the latter further. Gold is nearly symmetric, not symmetric: in the model the wing ratio of $1.40$ is intrinsic, and a background subtraction that absorbs it removes intrinsic intensity. Conversely, losses of the photoelectron on its way out are not in $\beta$ and must not be fitted with $\alpha$.

\section{The Dirac point}

\noindent\textit{Q.} Graphene has no gap, so pairs of arbitrarily small energy exist. Why is there no power law?

\medskip\noindent\textit{A.} A power law needs a pair density $\alpha/\omega$, and absence of a gap does not guarantee it. Let $\rho=a|\varepsilon|^r$. With the hole at $-x$ and $x=\omega u$,
\begin{equation}
\beta=gV^2a^2\!\int_0^\omega\!x^r(\omega-x)^r dx=gV^2a^2B(r+1,r+1)\,\omega^{2r+1},
\end{equation}
where $B$ is Euler's beta function. The pair density goes as $\omega^{2r-1}$, which is integrable at zero for every $r>0$. Only $r=0$ gives the logarithm. For a Dirac cone $r=1$. Take the normalized model $\rho=|\varepsilon|/D^2$ for $|\varepsilon|<D$. For $\omega<D$,
\begin{equation}
\beta=\frac{gV^2}{D^4}\left(\frac{\omega^3}{2}-\frac{\omega^3}{3}\right)=\frac{gV^2\omega^3}{6D^4}.
\end{equation}
One power of $\omega$ is the phase space, as in a metal; the other two come from the vanishing density of the hole and of the electron. For $Z$, integrate over hole energy $Dx$ and electron energy $Dy$ directly: $-\ln Z=(gV^2/D^2)I$ with $I=\int_0^1\!\int_0^1xy/(x+y)^2\,dx\,dy$. Since $y/(x+y)^2=1/(x+y)-x/(x+y)^2$, the $y$ integral is $\ln(1+x)-\ln x-1/(1+x)$. Multiplying by $x$ and using $\int_0^1x\ln(1+x)dx=\tfrac14$, $\int_0^1x\ln x\,dx=-\tfrac14$ and $\int_0^1x/(1+x)dx=1-\ln2$,
\begin{equation}
Z=\exp\left[-\frac{gV^2}{D^2}\left(\ln2-\tfrac12\right)\right].
\end{equation}
The unbroadened line is $Z[\delta(E)+\beta(E)/E^2+\dots]$: a sharp peak of finite weight, and a background that starts from zero linearly in $E$.

Choose $D=0.23$ Ha ($6.26$ eV, roughly the scale of a carbon $\pi$ band), $g=2$ for the spin of one orbital, and the Au-like $|V|=0.08333$ Ha. Then $\beta/\omega^3=2(0.08333)^2/[6(0.23)^4]=0.8272\ \mathrm{Ha}^{-2}$, so $\beta/\omega=0.8272(0.04)^2=0.00132$ at $0.04$ Ha, against $0.0336$ for Au. The weight is $Z=\exp[-2(0.08333/0.23)^2(0.1931)]=0.9506$. The half-width ratio is $1.0001$ and the wing ratio $1.004$. This $V$ is a metal-screened value; with $N_0=0$ the closure gives $|V|=U=0.25$ Ha, for which exact diagonalization gives $Z\approx0.72$, a half-width ratio of $1.001$ and a wing ratio of $1.05$. The peak stays nearly symmetric, but about a quarter of the weight then lies in the background.

The conclusion survives beyond second order. Pairing $x$ with $-x$ in the principal-value integral,
\begin{equation}
\mathrm{Re}\,G_{\rm loc}(\varepsilon)=\frac1{D^2}\,\mathrm P\!\!\int_0^D\!\frac{2\varepsilon x\,dx}{\varepsilon^2-x^2}=\frac{\varepsilon}{D^2}\ln\frac{\varepsilon^2}{D^2-\varepsilon^2},
\end{equation}
which vanishes at $\varepsilon=0$. Equation~(\ref{eq:delta}) then gives $\delta\simeq\pi|V||\varepsilon|/D^2\to0$ for any finite $V$, and Eq.~(\ref{eq:alphaexact}) gives $\alpha=0$. Exact diagonalization yields $Z=0.95283$ with both 400 and 800 levels: no decay with size, and slightly above the second-order value.

\section{When the Dirac statement fails}

\noindent\textit{Q.} But carbon $1s$ lines of graphite and graphene are usually skewed.

\medskip\noindent\textit{A.} The statement has three conditions, and real samples can break each.

The first is no resonance. The denominator $1-V\,\mathrm{Re}\,G_{\rm loc}$ vanishes where $1/|V|=(\varepsilon/D^2)\ln[(D^2-\varepsilon^2)/\varepsilon^2]$, whose right side is positive for $\varepsilon<-D/\sqrt2$ and for $0<\varepsilon<D/\sqrt2$. In the first range it diverges at the lower band edge, so a solution exists there for any attraction, but it lies far from the Fermi level and does not shape the line. In the second range the right side vanishes at both ends and is bounded, so solutions need a strong potential; there are then two, and the lower one, the resonance, approaches $\varepsilon=0$ as $|V|\to\infty$. It enhances pairs whose electron lands on it. This skews the line over a finite range, and the exponent at threshold is still zero.

The second is no doping. With the Fermi level at $\mu>0$ above the Dirac point, $\rho=|\varepsilon+\mu|/D^2$. For $\omega<\mu$ put $u=\varepsilon+\mu>0$:
\begin{align}
\int_{\mu-\omega}^\mu\!u(u+\omega)\,du&=\left(\mu^2\omega-\mu\omega^2+\tfrac13\omega^3\right)+\left(\mu\omega^2-\tfrac12\omega^3\right)=\mu^2\omega-\tfrac16\omega^3 .
\end{align}
The linear term is back, with $\alpha=gV^2\mu^2/D^4$. For $\mu=0.01$ Ha ($0.27$ eV) and the same $V$, $\alpha=2(0.08333)^2(0.01)^2/(0.23)^4=4.96\times10^{-4}$. This is second order; Eq.~(\ref{eq:delta}) with $\mathrm{Re}\,G_{\rm loc}(\mu)=-1.19\ \mathrm{Ha}^{-1}$ raises it to $6.1\times10^{-4}$. The power law exists, but with this on-site potential alone it is far too weak to see. The number is not the exponent of a doped sheet: the potential displaces only $g|V|\mu/D^2=0.03$ electron, while a doped cone is a metal, for which the sum rule demands one. The rest is displaced by the screened long-range part of the hole potential, which adds to $\alpha$ and is not estimated here.

The third is short range; the estimate that follows is for the undoped cone. With zero density of states there is no metallic screening, and the hole keeps a tail $-1/(\kappa r)$ in the plane, with $\kappa$ a dielectric constant. Its two-dimensional transform has modulus $(2\pi/\kappa)\int_0^\infty J_0(Qr)\,dr=2\pi/(\kappa Q)$. The cone $v\,\boldsymbol\sigma\cdot\mathbf k$ has energies $\pm vk$ and spinors $(1,\pm e^{i\theta_k})/\sqrt2$. For a hole at $\mathbf k$ in the lower cone and an electron at $\mathbf k'$ in the upper cone of the same valley, the squared spinor overlap is $|1-e^{i\theta}|^2/4=(1-\cos\theta)/2$, with $\theta$ the angle between the momenta. Equation~(\ref{eq:betadef}), with $g=4$ for spin and valley, is
\begin{equation}
\beta=g\!\int\!\frac{d^2k\,d^2k'}{(2\pi)^4}\,\frac{4\pi^2}{\kappa^2|\mathbf k-\mathbf k'|^2}\,\frac{1-\cos\theta}{2}\,\delta(\omega-vk-vk').
\end{equation}
The overall angle gives $2\pi$, and the delta function gives $1/v$ and $k'=K-k$ with $K=\omega/v$. Write $|\mathbf k-\mathbf k'|^2=a-b\cos\theta$, $a=k^2+k'^2$, $b=2kk'$. Then $(1-\cos\theta)/(a-b\cos\theta)=1/b-[(a-b)/b]/(a-b\cos\theta)$, and $\int_0^{2\pi}d\theta/(a-b\cos\theta)=2\pi/\sqrt{a^2-b^2}$. With $a-b=(k-k')^2$ and $a+b=K^2$,
\begin{equation}
\int_0^{2\pi}\!d\theta\,\frac{1-\cos\theta}{a-b\cos\theta}=\frac{\pi}{kk'}\left[1-\frac{|2k-K|}{K}\right].
\end{equation}
The factor $kk'$ cancels against the measure, and $\int_0^K[1-|2k-K|/K]\,dk=K/2$. Collecting,
\begin{equation}
\beta=\frac{g}{(2\pi)^3v}\cdot\frac{4\pi^2}{\kappa^2}\cdot\frac12\cdot\pi\cdot\frac K2=\frac{g\,\omega}{8\kappa^2v^2}.
\end{equation}
The $1/Q^2$ of the squared potential cancels the two powers of $\omega$ lost to the density of states; cone and potential have no length scale, so every decade of energy holds the same number of pairs. With the chosen inputs $v=10^6$ m/s $=0.4571$ and $\kappa=4.0$, $\alpha=4/[8(4.0)^2(0.4571)^2]=0.1496$, larger than the Pt-like value. This is lowest order in the coupling $\eta=1/(\kappa v)$, $\alpha=g\eta^2/8$, with a static $\kappa$ and a constant $v$. The expansion has a limit. At zero energy the radial solutions in the lowest angular channel go as $r^{-1/2\pm\sqrt{1/4-\eta^2}}$; for $\eta>1/2$ the exponents are complex, the solutions oscillate in $\ln r$, and perturbation theory in $\eta$ no longer describes the low-energy states. The chosen inputs give $\eta=0.547$, just beyond that limit, so $0.1496$ is an extrapolation. The estimate belongs to $\eta<1/2$, where the formula gives $\alpha<0.125$, and there it indicates the form and the rough size only. A skewed carbon line therefore does not prove a finite density of states at the Fermi level, and ``a Dirac density gives no power law'' is a statement about short-range potentials.

\section{The numerical check}

\noindent\textit{Q.} What has been tested independently of the formulas?

\medskip\noindent\textit{A.} The numerical check compares each closed form of $\beta$ (boxes, Dirac, doped Dirac, a fractional $r$) with quadrature of Eq.~(\ref{eq:beta}). It tests Eq.~(\ref{eq:cum}) against the exact Slater determinant for a discretized Pt $d_{5/2}$ channel at weak $V$, averaging $\pm V$ to remove odd orders: at $t=199.4$ the real part of $\ln G$ is $-4.3434\times10^{-4}$ exactly and $-4.3405\times10^{-4}$ from the cumulant. For the flat band it reads $\delta/\pi=0.1786$ from the level shifts and the exponent $0.0319$ from the size dependence of the ground-state overlap, both matching Eqs.~(\ref{eq:delta}) and (\ref{eq:alphaexact}). It checks the time-domain line and Eq.~(\ref{eq:DS}) against direct convolution of the power law with a Lorentzian, the Dirac $Z$ against exact overlaps, and the Coulomb result against a two-dimensional sum over momenta at two energies, which gives $\beta/\omega=0.1496$. It does not test the screening closure or the model densities of states, which are assumptions.

\section*{Values computed for the example and the checks}
\begin{verbatim}
determinant test t=199.4 au: Re lnG exact -4.3434e-04, cumulant -4.3405e-04
flat band V*rho=-0.2: delta/pi formula 0.1786, level shift 0.1786
  exponent (delta/pi)^2 0.0319, overlap slope 0.0319, Born 0.0400
inputs: U=0.25 Ha (6.80 eV), gamma=0.005 Ha (0.136 eV)
inputs: rho_s=1.2, rho_p=0.35, rho_tail=0.35, d box=6.0 per Ha per orbital
inputs: d width=0.125 Ha (3.40 eV), d3/2 shift=0.06 Ha (1.63 eV)
inputs: background -0.35..0.35 Ha for Pt, rigid shift 0.085 Ha for Au
electrons filled by the shift: 1.22
Pt: d top 0.015 Ha (0.41 eV); N0 44.00/Ha (1.617/eV)
Pt: sum g rho^2 246.04/Ha^2; N_eff 7.87; 1/N_eff 0.1271
Pt: U*N0 11.00; |V| 0.02083 Ha (0.567 eV); q 0.9167; alpha 0.1068
Pt: far term (1-q)^2/24 = 0.0003; |V|*d box height 0.125
Pt: beta/w at w=0.005,0.015,0.04,0.10,0.15 Ha: 0.1068 0.1068 0.0448 0.0245 0.0092
Pt: pairs in 0.005..0.04 Ha 0.1868; relaxation shift 0.00773 Ha
Pt: peak 0.442 mHa; HWHM low 5.197, high 6.253 mHa
Pt: asymmetry high/low 1.203; A(+0.02 Ha)/A(-0.02 Ha) 2.06
Au: d top -0.07 Ha (-1.90 eV); N0 8.00/Ha (0.294/eV)
Au: sum g rho^2 4.84/Ha^2; N_eff 13.22; 1/N_eff 0.0756
Au: U*N0 2.00; |V| 0.08333 Ha (2.268 eV); q 0.6667; alpha 0.0336
Au: far term (1-q)^2/24 = 0.0046; |V|*d box height 0.500
Au: beta/w at w=0.005,0.015,0.04,0.10,0.15 Ha: 0.0336 0.0336 0.0336 0.0599 0.0881
Au: pairs in 0.005..0.04 Ha 0.0699; relaxation shift 0.03444 Ha
Au: peak 0.134 mHa; HWHM low 5.060, high 5.345 mHa
Au: asymmetry high/low 1.056; A(+0.02 Ha)/A(-0.02 Ha) 1.40
0.04 Ha = 1.09 eV; 0.02 Ha = 0.54 eV
alpha ratio Pt/Au: fixed V 50.8, screened 3.18
Dirac: D=0.23 Ha (6.26 eV), g=2, |V|=0.08333 Ha, ln2-1/2=0.1931
Dirac: beta/w^3 0.8272/Ha^2; beta/w at 0.04 Ha 0.00132
Dirac: Z second order 0.9506; exact N=400 0.95283, N=800 0.95283
Dirac: asymmetry 1.0001; A(+0.02 Ha)/A(-0.02 Ha) 1.004
Dirac doped mu=0.01 Ha (0.27 eV): alpha 4.96e-04
Coulomb: v=1e6 m/s=0.4571 au, kappa=4.0, g=4
Coulomb: alpha formula 0.1496, 2D sum beta/w 0.1496
\end{verbatim}
